# Counting open channels in GaAs and gold point contacts: a numerical check

```python
"""Sharvin channel numbers, tested by independent counts and flux integrals.

Result under test (per spin):
    two dimensions:   N = kF W / pi
    three dimensions: N = kF^2 A / (4 pi)
kF: Fermi wave number in the constriction, W: width, A: cross-section.
With full transmission of open modes the conductance is G = (2 e^2/h) N.
Tests with no stated unit use hbar = m = e = 1.
Lengths in the worked example are in nm and energies in meV or eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit, jn_zeros

pi = np.pi


def transverse_count(k_fermi, box, potential, points=4000):
    """Count levels of -d2/dx2 + potential below kF^2 by diagonalization."""
    step = box / (points + 1)
    x = -box / 2 + step * np.arange(1, points + 1)
    diagonal = 2 / step**2 + potential(x)
    off_diagonal = -np.ones(points - 1) / step**2
    levels = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                              select='v', select_range=(-1.0, k_fermi**2))
    return len(levels)


def flat(x):
    return np.zeros_like(x)


# Fermi wave numbers: fill plane-wave states of a periodic box, two spins.
radius_2d, radius_3d = 300.5, 40.5      # kF * box length / (2 pi)
i = np.arange(-301, 302)
filled_2d = 2 * np.count_nonzero(
    i[:, None]**2 + i[None, :]**2 < radius_2d**2)
j = np.arange(-41, 42)
filled_3d = 2 * np.count_nonzero(
    j[:, None, None]**2 + j[None, :, None]**2 + j[None, None, :]**2
    < radius_3d**2)
assert abs(np.sqrt(2 * pi * filled_2d) / (2 * pi * radius_2d) - 1) < 2e-3
assert abs(np.cbrt(3 * pi**2 * filled_3d) / (2 * pi * radius_3d) - 1) < 2e-3


# One channel: integrate velocity times occupation difference over k.
def channel_conductance(bottom, bias, mu=1.5, temperature=0.02):
    def integrand(k):
        energy = bottom + k**2 / 2
        return k / pi * (expit((mu + bias - energy) / temperature)
                         - expit((mu - energy) / temperature))
    k_peak = np.sqrt(2 * max(mu - bottom, 0.005))
    current = quad(integrand, 0, 3, points=[k_peak], limit=300)[0]
    return current / bias


quantum = 1 / pi                        # 2 e^2/h when hbar = e = 1
slow = channel_conductance(0.7, 0.1) / quantum
fast = channel_conductance(0.2, 0.1) / quantum
closed = channel_conductance(2.5, 0.1) / quantum
assert abs(slow - 1) < 1e-6 and abs(fast - 1) < 1e-6
assert closed < 1e-6
# A small finite bias shifts the thermal factor by less than 0.002.
thermal = channel_conductance(1.47, 1e-4) / quantum
assert abs(thermal - expit(0.03 / 0.02)) < 2e-3


# Flux of electrons striking an opening from one side, per spin.
def one_sided_flux(dimension, mu):
    k_fermi = np.sqrt(2 * mu)
    if dimension == 2:
        return dblquad(lambda angle, k: k * np.cos(angle) * k / (2 * pi)**2,
                       0, k_fermi, -pi / 2, pi / 2)[0]
    return dblquad(lambda angle, k: k * np.cos(angle)
                   * 2 * pi * k**2 * np.sin(angle) / (2 * pi)**3,
                   0, k_fermi, 0, pi / 2)[0]


mu_test, shift = 1.7, 1e-3
k_test = np.sqrt(2 * mu_test)
flux_number = {}
for dimension in (2, 3):
    slope = (one_sided_flux(dimension, mu_test + shift)
             - one_sided_flux(dimension, mu_test - shift)) / (2 * shift)
    flux_number[dimension] = 2 * pi * slope
assert abs(flux_number[2] / (k_test / pi) - 1) < 1e-5
assert abs(flux_number[3] / (k_test**2 / (4 * pi)) - 1) < 1e-5

# Hard walls in two dimensions: diagonalized count against kF W/pi.
for ratio in (4.37, 20.3, 60.6):
    assert transverse_count(ratio * pi, 1.0, flat) == int(ratio)

# Parabolic well with classical width 1 at the Fermi energy.
k_well = 200.0
parabolic = transverse_count(k_well, 1.6, lambda x: (2 * k_well * x)**2)
assert abs(parabolic - k_well / 4) < 1
assert abs(parabolic - k_well / pi) > 10

# Three dimensions, rectangular section: explicit count of hard-wall modes.
side_x, side_y, k_rect = 2.0, 0.5, 1000.3 * pi
n_x = np.arange(1, int(k_rect * side_x / pi) + 1)
q_left = np.sqrt(k_rect**2 - (pi * n_x / side_x)**2)
rect_count = int(np.sum(np.floor(side_y * q_left / pi)))
rect_area_term = k_rect**2 * side_x * side_y / (4 * pi)
rect_edge_term = k_rect * 2 * (side_x + side_y) / (4 * pi)
assert abs(rect_count / rect_area_term - 1) < 5e-3
assert abs(rect_count - rect_area_term + rect_edge_term) < 0.1 * rect_edge_term

# Three dimensions, circular section: thresholds are zeros of Bessel functions.
thresholds = []
for order in range(61):
    zeros = jn_zeros(order, 22)
    thresholds.extend(np.repeat(zeros, 1 if order == 0 else 2))
thresholds = np.sort(np.array(thresholds))


def disc_count(k_times_radius):
    return int(np.searchsorted(thresholds, k_times_radius))


ka = np.linspace(50, 60, 2001)
disc_mean = np.mean(np.searchsorted(thresholds, ka))
disc_area_term = np.mean(ka**2 / 4)
disc_edge_term = np.mean(ka / 2)
# The next term is of order one; averaging removes most of the oscillation.
assert abs(disc_mean - disc_area_term + disc_edge_term) < 2

# Worked example: GaAs point contact.
sheet_density = 0.003                   # nm^-2, chosen
width = 100.0                           # nm, chosen
mass_ratio = 0.07                       # rough effective mass of GaAs
k_gaas = np.sqrt(2 * pi * sheet_density)
n_gaas = k_gaas * width / pi
count_gaas = transverse_count(k_gaas, width, flat)
assert count_gaas == int(n_gaas)
# hbar^2/(2 m) for the free electron, in eV nm^2
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kinetic_gaas = 1e3 * kinetic / mass_ratio
fermi_gaas = kinetic_gaas * k_gaas**2
mode_energy = kinetic_gaas * (pi * np.arange(1, 41) / width)**2
assert mode_energy[count_gaas - 1] < fermi_gaas < mode_energy[count_gaas]
kt_4k = 1e3 * const.k * 4 / const.e
thermal_gaas = np.sum(expit((fermi_gaas - mode_energy) / kt_4k))
assert abs(thermal_gaas - count_gaas) < 0.05


# One-dimensional barrier model for each mode of the channel W(x) = W cosh(x/L).
# Mixing between modes is neglected. For L = 20 nm this overstates the blurring:
# the full two-dimensional channel has T4 near 0.95 and T5 near 0.04.
def transmission(mode, opening_length):
    q = mode * pi / width

    def wave_equation(x, y):
        return [y[1], (q**2 / np.cosh(x / opening_length)**2
                       - k_gaas**2) * y[0]]
    end = 8 * opening_length
    solution = solve_ivp(wave_equation, (end, -end),
                         np.array([1.0, 1j * k_gaas], dtype=complex),
                         method='DOP853', rtol=1e-9, atol=1e-12)
    assert solution.success
    psi, slope_psi = solution.y[:, -1]
    incoming = abs(psi + slope_psi / (1j * k_gaas))**2 / 4
    reflected = abs(psi - slope_psi / (1j * k_gaas))**2 / 4
    assert abs((1 + reflected) / incoming - 1) < 1e-5
    return 1 / incoming


t_long = np.array([transmission(mode, 100.0) for mode in range(1, 8)])
t_short = np.array([transmission(mode, 20.0) for mode in range(1, 8)])
assert abs(t_long.sum() - count_gaas) < 0.01
assert t_long[3] > 0.99 and t_long[4] < 0.01
assert t_short[3] < 0.95 and t_short[4] > 0.05

# Worked example: gold contact with a circular section.
lattice = 0.41                          # nm, rough fcc lattice constant
diameter = 1.0                          # nm, set by the problem
wall_shift = 0.1                        # nm, chosen uncertainty of the edge
density_gold = 4 / lattice**3           # four atoms per cell, one electron each
k_gold = np.cbrt(3 * pi**2 * density_gold)
area = pi * diameter**2 / 4
n_gold = k_gold**2 * area / (4 * pi)
edge_gold = k_gold * pi * diameter / (4 * pi)
count_gold = disc_count(k_gold * diameter / 2)
count_shifted = disc_count(k_gold * (diameter / 2 + wall_shift))
assert abs(count_gold - (n_gold - edge_gold)) < 1
assert count_gold < n_gold < count_shifted + 1
fermi_gold = kinetic * k_gold**2
last_open = kinetic * (thresholds[count_gold - 1] / (diameter / 2))**2
first_closed = kinetic * (thresholds[count_gold] / (diameter / 2))**2
assert last_open < fermi_gold < first_closed

g0 = 2 * const.e**2 / const.h * 1e6     # microsiemens


def report(label, number):
    print(f"  {label}: G = {g0 * number:.1f} uS, R = {1e3 / (g0 * number):.2f} kOhm")


print("TESTS")
print(f"  slow, fast, closed channel, G/(2e^2/h): {slow:.4f}, {fast:.4f}, {closed:.4f}")
print(f"  flux / formula, 2D: {flux_number[2] / (k_test / pi):.6f}")
print(f"  flux / formula, 3D: {flux_number[3] / (k_test**2 / (4 * pi)):.6f}")
print(f"  parabolic well, kF W = {k_well:.0f}: counted {parabolic}")
print(f"    kF W/4 = {k_well / 4:.1f}, kF W/pi = {k_well / pi:.1f}")
print(f"  rectangle: counted {rect_count}, area term {rect_area_term:.0f}")
print(f"    edge term {rect_edge_term:.0f}")
print(f"  disc, kF a averaged from 50 to 60: counted {disc_mean:.1f}")
print(f"    area term {disc_area_term:.1f}, edge term {disc_edge_term:.1f}")
print(f"CONDUCTANCE QUANTUM 2e^2/h = {g0:.3f} uS")
print("GaAs POINT CONTACT")
print(f"  sheet density = {sheet_density} nm^-2, width = {width:.0f} nm")
print(f"  kF = {k_gaas:.4f} nm^-1, Fermi wavelength = {2 * pi / k_gaas:.1f} nm")
print(f"  kF W/pi = {n_gaas:.2f}, integer count = {count_gaas}")
report("smooth estimate", n_gaas)
report("integer count", count_gaas)
print(f"  rough effective mass = {mass_ratio} electron masses")
print(f"  Fermi energy = {fermi_gaas:.1f} meV")
print(f"  mode 4 bottom = {mode_energy[3]:.1f} meV, mode 5 = {mode_energy[4]:.1f} meV")
print(f"  kT at 4 K = {kt_4k:.2f} meV, thermal channel sum = {thermal_gaas:.3f}")
for length, values in ((100, t_long), (20, t_short)):
    print(f"  barrier model without mode mixing, opening length {length} nm: T4 = {values[3]:.4f}, T5 = {values[4]:.2e}")
    print(f"    sum of transmissions = {values.sum():.3f}")
print("GOLD CONTACT")
print(f"  rough lattice constant = {lattice} nm, diameter = {diameter:.1f} nm")
print(f"  electron density = {density_gold:.1f} nm^-3, kF = {k_gold:.2f} nm^-1")
print(f"  area = {area:.3f} nm^2, kF a = {k_gold * diameter / 2:.2f}")
print(f"  kF^2 A/(4 pi) = {n_gold:.2f}, edge term = {edge_gold:.2f}")
print(f"  area minus edge term = {n_gold - edge_gold:.2f}")
print(f"  hard-wall count = {count_gold}")
print(f"  count with wall {wall_shift} nm farther out = {count_shifted}")
report("smooth estimate", n_gold)
report("hard-wall count", count_gold)
report("shifted-wall count", count_shifted)
print(f"  Fermi energy = {fermi_gold:.2f} eV")
print(f"  last open mode = {last_open:.2f} eV, first closed = {first_closed:.2f} eV")
print("all assertions hold")
```

It prints:

```
TESTS
  slow, fast, closed channel, G/(2e^2/h): 1.0000, 1.0000, 0.0000
  flux / formula, 2D: 1.000000
  flux / formula, 3D: 1.000000
  parabolic well, kF W = 200: counted 50
    kF W/4 = 50.0, kF W/pi = 63.7
  rectangle: counted 784633, area term 785869
    edge term 1250
  disc, kF a averaged from 50 to 60: counted 731.0
    area term 758.3, edge term 27.5
CONDUCTANCE QUANTUM 2e^2/h = 77.481 uS
GaAs POINT CONTACT
  sheet density = 0.003 nm^-2, width = 100 nm
  kF = 0.1373 nm^-1, Fermi wavelength = 45.8 nm
  kF W/pi = 4.37, integer count = 4
  smooth estimate: G = 338.6 uS, R = 2.95 kOhm
  integer count: G = 309.9 uS, R = 3.23 kOhm
  rough effective mass = 0.07 electron masses
  Fermi energy = 10.3 meV
  mode 4 bottom = 8.6 meV, mode 5 = 13.4 meV
  kT at 4 K = 0.34 meV, thermal channel sum = 3.992
  barrier model without mode mixing, opening length 100 nm: T4 = 0.9994, T5 = 4.19e-06
    sum of transmissions = 3.999
  barrier model without mode mixing, opening length 20 nm: T4 = 0.8553, T5 = 9.67e-02
    sum of transmissions = 3.951
GOLD CONTACT
  rough lattice constant = 0.41 nm, diameter = 1.0 nm
  electron density = 58.0 nm^-3, kF = 11.98 nm^-1
  area = 0.785 nm^2, kF a = 5.99
  kF^2 A/(4 pi) = 8.97, edge term = 2.99
  area minus edge term = 5.97
  hard-wall count = 6
  count with wall 0.1 nm farther out = 10
  smooth estimate: G = 694.7 uS, R = 1.44 kOhm
  hard-wall count: G = 464.9 uS, R = 2.15 kOhm
  shifted-wall count: G = 774.8 uS, R = 1.29 kOhm
  Fermi energy = 5.47 eV
  last open mode = 4.64 eV, first closed = 6.20 eV
all assertions hold
```
